# Can phase-encoded spin-wave majority gates be cascaded directly?: a program that tests the result

```python
"""
Result under test: a linear three-input phase-coded majority gate gives the
right phase but amplitude 3 (unanimous) or 1 (split vote). Fed to a second gate,
these amplitudes act as voting weights and can give a wrong majority; a
phase-preserving limiter cures this.
Symbols: bit 0/1 = phase 0/pi; Ms magnetization; A_ex exchange stiffness;
alpha Gilbert damping; d film thickness; k wavenumber; w_x, w_y stiffness rates
of the two transverse magnetization components; F dynamic dipolar factor;
p compressor exponent, |output| = |input|**p.
Film: magnetized along its normal, waves run along x, time factor exp(-i w t).
"""
from itertools import product
import numpy as np
from scipy.constants import mu_0, hbar, k as k_B, physical_constants
from scipy.optimize import minimize_scalar, brentq

gamma = physical_constants["electron gyromag. ratio"][0]

# ---------- model parameters (round values, rough garnet-film regime) ----------
Ms, A_ex, alpha = 1.4e5, 3.5e-12, 5e-4
d, width, wavelength = 20e-9, 500e-9, 200e-9
B_internal = 0.05
B_applied = B_internal + mu_0 * Ms
antenna_sigma = 40e-9
spacing, path = 2 * wavelength, 10 * wavelength
cone_unit = np.radians(1.0)
pulse_time, temperature = 20e-9, 300.0
path_error, Ms_drop = 5e-9, 0.002
k0 = 2 * np.pi / wavelength
w_M = gamma * mu_0 * Ms
lambda_ex = 2 * A_ex / (mu_0 * Ms**2)


def stiffness_rates(k, M=Ms):
    kd = np.abs(k) * d
    F = 1 + np.expm1(-kd) / kd
    w_y = gamma * (B_applied - mu_0 * M + 2 * A_ex * k**2 / M)
    return w_y + gamma * mu_0 * M * F, w_y


def frequency(k, M=Ms):
    w_x, w_y = stiffness_rates(k, M)
    return np.sqrt(w_x * w_y)


w0 = frequency(k0)
step = 1e-4 * k0
v_g = (frequency(k0 + step) - frequency(k0 - step)) / (2 * step)
damping_rate = alpha * sum(stiffness_rates(k0)) / 2
decay_length = v_g / damping_rate

# ---------- driven linear LLG response of one antenna, summed over k ----------
dk = 2 * np.pi / 1500e-6
k_grid = (np.arange(-30000, 30000) + 0.5) * dk
wx_grid, wy_grid = stiffness_rates(k_grid)
loss = 1j * w0 * alpha
chi = gamma * (wy_grid - loss) / ((wx_grid - loss) * (wy_grid - loss) - w0**2)
source = np.exp(-(k_grid * antenna_sigma) ** 2 / 2)


def response(x):
    return np.sum(chi * source * np.exp(1j * k_grid * x)) * dk / (2 * np.pi)


# The driven wave must show the predicted wavelength and decay length.
near, far = response(3e-6), response(23e-6)
quarter = np.angle(response(3e-6 + wavelength / 4) / near)
assert abs(quarter - np.pi / 2) < 5e-3
decay_driven = 20e-6 / np.log(abs(near / far))
assert abs(decay_driven / decay_length - 1) < 0.01

# ---------- first-stage gate: three antennas on one guide ----------
detector = 2 * spacing + path
antenna_waves = np.array([response(detector - j * spacing) for j in range(3)])
antenna_waves = antenna_waves / antenna_waves.mean()
patterns = list(product((0, 1), repeat=3))


def majority(bits):
    return int(sum(bits) >= 2)


def decode(z):
    return 0 if z.real > 0 else 1


gate = {b: np.sum((1 - 2 * np.array(b)) * antenna_waves) for b in patterns}
assert all(decode(gate[b]) == majority(b) for b in patterns)
strong = [abs(gate[b]) for b in patterns if len(set(b)) == 1]
weak = [abs(gate[b]) for b in patterns if len(set(b)) == 2]
ratio_min, ratio_max = min(strong) / max(weak), max(strong) / min(weak)
assert 2.9 < ratio_min < 3.1 and 2.9 < ratio_max < 3.1

# ---------- weighted-vote criterion against full truth tables ----------
rng = np.random.default_rng(4)
n_safe = 0
for amps in rng.uniform(0.1, 3.0, (2000, 3)):
    works = all(decode(np.dot(1 - 2 * np.array(b), amps)) == majority(b)
                for b in patterns)
    assert works == (2 * amps.max() < amps.sum())
    n_safe += works
assert 0 < n_safe < 2000

# ---------- second gate: every input pattern, using the driven waves ----------
def limiter(z):
    return z / abs(z)


raw_errors = limited_errors = 0
for triple in product(patterns, repeat=3):
    wanted = majority([majority(b) for b in triple])
    raw_errors += decode(sum(gate[b] for b in triple)) != wanted
    limited_errors += decode(sum(limiter(gate[b]) for b in triple)) != wanted
predicted_errors = round(512 * 2 * 3 * (1 / 8) * (3 / 8) ** 2)
assert raw_errors == predicted_errors and limited_errors == 0

mixed_errors = 0
for b, c1, c2 in product(patterns, (0, 1), (0, 1)):
    total = gate[b] + (1 - 2 * c1) + (1 - 2 * c2)
    mixed_errors += decode(total) != majority((majority(b), c1, c2))
assert mixed_errors == 2

example = [(0, 0, 0), (1, 1, 0), (1, 0, 1)]
example_waves = [gate[b] for b in example]
example_wanted = majority([majority(b) for b in example])
raw_sum = sum(example_waves)
limited_sum = sum(limiter(z) for z in example_waves)
assert decode(raw_sum) != example_wanted
assert decode(limited_sum) == example_wanted

# ---------- partial compression in deep trees of independent gates ----------
majority_plus = [s for s in product((1, -1), repeat=3) if sum(s) > 0]


def first_failed_gate(p, max_level, keep_all=False):
    """Level of the first gate that can err, or 0 if none up to max_level."""
    amplitudes = [1.0]
    for level in range(1, max_level + 1):
        sums = {round(float(np.dot(s, a)), 12)
                for a in product(amplitudes, repeat=3) for s in majority_plus}
        low, high = min(sums), max(sums)
        if low <= 0:
            return level
        kept = sums if keep_all else {low, high}
        amplitudes = [(a / low) ** p for a in kept]
    return 0


for p in (1.0, 0.7, 0.5, 0.4, 0.15):
    assert first_failed_gate(p, 3) == first_failed_gate(p, 3, keep_all=True)
p_second = np.log(2) / np.log(3)
assert first_failed_gate(p_second * 1.01, 2) == 2
assert first_failed_gate(p_second * 0.99, 2) == 0
best = minimize_scalar(lambda r: -np.log(r) / np.log(3 * r / (2 - r)),
                       bounds=(1.01, 1.99), method="bounded")
p_deep, r_deep = -best.fun, best.x
assert first_failed_gate(0.98 * p_deep, 1000) == 0
failed_above = first_failed_gate(1.02 * p_deep, 1000)
assert failed_above > 3
failed_half = first_failed_gate(0.5, 10)
failed_quarter = first_failed_gate(0.25, 10)

# ---------- nonlinear shift: formula against the torque on a finite cone ------
def precession_rate(theta):
    h = wavelength / 2000
    x = np.array([-h, 0.0, h])
    m = np.array([np.sin(theta) * np.cos(k0 * x),
                  np.sin(theta) * np.sin(k0 * x), np.cos(theta) + 0 * x])
    laplacian = (m[:, 0] - 2 * m[:, 1] + m[:, 2]) / h**2
    field = 2 * A_ex / Ms * laplacian
    field[2] += B_applied - mu_0 * Ms * m[2, 1]
    velocity = -gamma * np.cross(m[:, 1], field)
    return np.cross(m[:, 1], velocity)[2] / np.sin(theta) ** 2


def nonlinear_shift(theta):
    return w_M * (1 - lambda_ex * k0**2) * (1 - np.cos(theta))


shift_torque = precession_rate(3 * cone_unit) - precession_rate(cone_unit)
shift = nonlinear_shift(3 * cone_unit) - nonlinear_shift(cone_unit)
assert abs(shift_torque / shift - 1) < 1e-3

# ---------- sizes of neglected effects ----------
slip_nonlinear = np.degrees(shift * path / v_g)
slip_path = np.degrees(k0 * path_error)
shift_heat = frequency(k0, Ms * (1 - Ms_drop)) - w0
slip_heat = np.degrees(abs(shift_heat) * path / v_g)
slip_total = slip_nonlinear + slip_path + slip_heat


def slipped_sum(angle):
    turn = np.exp(1j * np.radians(angle))
    return example_waves[0] * turn + example_waves[1] + example_waves[2]


flip_angle = brentq(lambda a: slipped_sum(a).real, 0, 90)
flip_ideal = np.degrees(np.arccos(2 / 3))
assert abs(flip_angle - flip_ideal) < 2
assert slip_total < flip_angle and decode(slipped_sum(slip_total)) == 0

volume = width * d * v_g * pulse_time
magnons = Ms * volume * (1 - np.cos(cone_unit)) / (gamma * hbar)
thermal_magnons = 1 / np.expm1(hbar * w0 / (k_B * temperature))
noise_sum = np.sqrt(3 * thermal_magnons / (2 * magnons))
margin_sigmas = abs(raw_sum.real) / noise_sum
assert margin_sigmas > 5

# ---------- output ----------
print(f"Ms = {Ms/1e3:.0f} kA/m, A_ex = {A_ex*1e12:.1f} pJ/m, alpha = {alpha:.1e}")
print(f"thickness {d*1e9:.0f} nm, width {width*1e9:.0f} nm, "
      f"wavelength {wavelength*1e9:.0f} nm")
print(f"internal field {B_internal*1e3:.0f} mT, applied {B_applied*1e3:.1f} mT")
print(f"antenna sigma {antenna_sigma*1e9:.0f} nm, spacing {spacing*1e9:.0f} nm, "
      f"path {path*1e6:.1f} um")
wx0, wy0 = stiffness_rates(k0)
print(f"k0 = {k0/1e6:.2f} rad/um, dipolar factor F = {(wx0-wy0)/w_M:.4f}")
print(f"w_x/2pi = {wx0/2/np.pi/1e9:.3f} GHz, w_y/2pi = {wy0/2/np.pi/1e9:.3f} GHz")
print(f"w_M/2pi = {w_M/2/np.pi/1e9:.3f} GHz, lambda_ex*k0^2 = {lambda_ex*k0**2:.4f}")
print(f"frequency = {w0/2/np.pi/1e9:.3f} GHz, group velocity = {v_g:.1f} m/s")
print(f"amplitude lifetime = {1e9/damping_rate:.1f} ns")
print(f"decay length: formula {decay_length*1e6:.2f} um, "
      f"driven wave {decay_driven*1e6:.2f} um")
print(f"amplitude lost over path = {100*(1-np.exp(-path/decay_length)):.2f} %")
print("First gate: bits, output real part, imaginary part (unit waves), decision")
for b in patterns:
    print(f"  {b}  {gate[b].real:+.4f}  {gate[b].imag:+.4f}  {decode(gate[b])}")
print(f"strong/weak amplitude ratio: {ratio_min:.3f} to {ratio_max:.3f}")
print(f"Second gate example, first-stage inputs: {example}")
print(f"  wanted bit {example_wanted}")
print(f"  raw sum real part {raw_sum.real:+.4f}, bit {decode(raw_sum)}")
print(f"  limited sum real part {limited_sum.real:+.4f}, bit {decode(limited_sum)}")
print(f"errors in 512 patterns: raw {raw_errors} ({100*raw_errors/512:.2f} %), "
      f"predicted {predicted_errors}, limited {limited_errors}")
print(f"one gate output + two unit inputs: {mixed_errors} errors in 32 "
      f"({100*mixed_errors/32:.2f} %)")
print(f"compressor, exact phases: second gate safe for p < {p_second:.4f}")
print(f"compressor, exact phases: any depth safe for p <= {p_deep:.4f}, "
      f"limiting ratio {r_deep:.4f}")
print(f"first gate level that can fail, exact phases: p=1: {first_failed_gate(1.0, 10)}, "
      f"p=0.5: {failed_half}, p=0.25: {failed_quarter}")
print(f"first failing level at 1.02 times the deep limit: {failed_above}")
print(f"cone angle: unit {np.degrees(cone_unit):.1f} deg, "
      f"strong {3*np.degrees(cone_unit):.1f} deg")
print(f"nonlinear shift (circular cone, F neglected), strong minus weak = {shift/2/np.pi/1e6:.2f} MHz")
print(f"phase slip, nonlinear = {slip_nonlinear:.2f} deg")
print(f"phase slip, {path_error*1e9:.0f} nm path error = {slip_path:.2f} deg")
print(f"phase slip, {100*Ms_drop:.1f} % drop of Ms (about 1 K, rough) = "
      f"{slip_heat:.2f} deg")
print(f"sum of slips = {slip_total:.2f} deg")
print(f"slip that flips the wrong bit: driven waves {flip_angle:.2f} deg, "
      f"ideal {flip_ideal:.2f} deg")
print(f"pulse {pulse_time*1e9:.0f} ns, length {v_g*pulse_time*1e6:.2f} um, "
      f"temperature {temperature:.0f} K")
print(f"magnons in unit wave {magnons:.3e}, thermal magnons {thermal_magnons:.0f}")
print(f"noise of three-wave sum (rms, unit waves) = {noise_sum:.3f}")
print(f"wrong-sum margin without phase slips = {margin_sigmas:.1f} standard deviations")
print("tests ok")
```

Printed output:

```
Ms = 140 kA/m, A_ex = 3.5 pJ/m, alpha = 5.0e-04
thickness 20 nm, width 500 nm, wavelength 200 nm
internal field 50 mT, applied 225.9 mT
antenna sigma 40 nm, spacing 400 nm, path 2.0 um
k0 = 31.42 rad/um, dipolar factor F = 0.2575
w_x/2pi = 4.054 GHz, w_y/2pi = 2.784 GHz
w_M/2pi = 4.930 GHz, lambda_ex*k0^2 = 0.2805
frequency = 3.360 GHz, group velocity = 648.4 m/s
amplitude lifetime = 93.1 ns
decay length: formula 60.36 um, driven wave 60.36 um
amplitude lost over path = 3.26 %
First gate: bits, output real part, imaginary part (unit waves), decision
  (0, 0, 0)  +3.0000  -0.0000  0
  (0, 0, 1)  +0.9867  +0.0000  0
  (0, 1, 0)  +1.0000  -0.0000  0
  (0, 1, 1)  -1.0132  +0.0000  1
  (1, 0, 0)  +1.0132  -0.0000  0
  (1, 0, 1)  -1.0000  +0.0000  1
  (1, 1, 0)  -0.9867  -0.0000  1
  (1, 1, 1)  -3.0000  +0.0000  1
strong/weak amplitude ratio: 2.961 to 3.040
Second gate example, first-stage inputs: [(0, 0, 0), (1, 1, 0), (1, 0, 1)]
  wanted bit 1
  raw sum real part +1.0132, bit 0
  limited sum real part -1.0000, bit 1
errors in 512 patterns: raw 54 (10.55 %), predicted 54, limited 0
one gate output + two unit inputs: 2 errors in 32 (6.25 %)
compressor, exact phases: second gate safe for p < 0.6309
compressor, exact phases: any depth safe for p <= 0.1893, limiting ratio 1.6214
first gate level that can fail, exact phases: p=1: 2, p=0.5: 3, p=0.25: 5
first failing level at 1.02 times the deep limit: 21
cone angle: unit 1.0 deg, strong 3.0 deg
nonlinear shift (circular cone, F neglected), strong minus weak = 4.32 MHz
phase slip, nonlinear = 4.80 deg
phase slip, 5 nm path error = 9.00 deg
phase slip, 0.2 % drop of Ms (about 1 K, rough) = 13.11 deg
sum of slips = 26.90 deg
slip that flips the wrong bit: driven waves 48.53 deg, ideal 48.19 deg
pulse 20 ns, length 12.97 um, temperature 300 K
magnons in unit wave 1.489e+05, thermal magnons 1860
noise of three-wave sum (rms, unit waves) = 0.137
wrong-sum margin without phase slips = 7.4 standard deviations
tests ok
```
